Stoner criterion and magnetisation for a contact interaction

Polarising the spins of an electron gas with a contact repulsion raises its kinetic energy and lowers its interaction energy. The balance between the two fixes the spin susceptibility, the coupling at which the gas magnetises without a field, and the size of that magnetisation in three and in two dimensions.

1. Premises and conventions

(P1) There are N electrons of band mass m in a periodic box of dimension D = 2 or 3. The box has volume V, which means an area for D = 2. An electron of wave vector k has kinetic energy ε = (1/2)ħ²k²/m. The temperature is zero, and the limit of large N and V is taken at fixed density n = N/V.

(P2) Two electrons at r and r′ interact through the spin-independent potential U δ(r − r′). The constant U ≥ 0 has the dimension of energy times volume and does not depend on density or polarisation. The model contains no other interaction.

(P3) A uniform applied field B ≥ 0 along z couples to the spin moments and not to the orbital motion. Each moment has z component ±μ_B, where the Bohr magneton μ_B is independent of the band mass. The label ↑ denotes a moment parallel to the field, with Zeeman energy −μ_B B, and ↓ denotes the opposite moment, with energy +μ_B B. The magnetic field produced by the moments themselves is left out.

(P4) The energy is minimised over single Slater determinants of plane waves, each orbital being either ↑ or ↓. This is the homogeneous, collinear Hartree–Fock approximation. On this page "ground state" means the state of lowest energy within this class.

With N↑ and N↓ electrons of the two kinds, the spin densities are n↑ = N↑/V and n↓ = N↓/V. The polarisation ζ and the magnetisation M are defined by

  ζ = (n↑ − n↓)/n,  M = μ_B n ζ,  (1)

so that n↑ = n(1 + ζ)/2 and n↓ = n(1 − ζ)/2, with −1 ≤ ζ ≤ 1. Units are SI, and the spin susceptibility is χ = μ₀ ∂M/∂B in the limit B → 0 from above. It is a pure number in three dimensions. In two dimensions M is a moment per area and χ is a length.

The symbols k_F, E_F and N_s denote the Fermi wave number, the kinetic Fermi energy and the density of states at E_F of the unpolarised gas at density n. The density of states N_s is counted per spin and per volume, so both spins together have 2N_s.

2. Interaction energy of a determinant

Let orbital j have the spatial part φ_j(r) = V^(−1/2) exp(i k_j·r) and the spin label σ_j. By the Slater–Condon rule for a pair potential, the mean interaction energy of a determinant of orthonormal orbitals is

  E_int = (1/2) Σ_j Σ_l (J_jl − K_jl),

where both sums run over the occupied orbitals. The terms with j = l may be kept, because their direct part J and exchange part K cancel.

The delta function sets r′ = r, and every plane wave has |φ|² = 1/V. The direct integral is therefore

  J_jl = U ∫ |φ_j(r)|² |φ_l(r)|² dr = U/V.

The exchange integral contains the overlap of the two spin states, so it vanishes for opposite spins. For equal spins it is

  K_jl = U ∫ φ_j*(r) φ_l*(r) φ_l(r) φ_j(r) dr = U/V.

There are N² direct terms and N↑² + N↓² nonzero exchange terms. Since N = N↑ + N↓,

  E_int = (1/2)(U/V)(N² − N↑² − N↓²) = U N↑N↓/V.

Exchange has cancelled the direct interaction between equal spins. Dividing by V gives the interaction energy density

  e_int = U n↑n↓ = (U n²/4)(1 − ζ²).  (2)

It is largest for the unpolarised gas and vanishes at full polarisation.

3. Kinetic energy and density of states

The interaction energy (2) and the Zeeman energy depend on the numbers N↑ and N↓ but not on which wave vectors are occupied. At fixed ζ the best determinant is thus the one of least kinetic energy. It fills, for each spin σ, all states up to a Fermi wave number k_σ, with kinetic Fermi energy ε_σ = (1/2)ħ²k_σ²/m.

A periodic box has V/(2π)^D states of each spin per unit volume of k space. Filling a sphere or a disc gives

  n_σ = k_σ³/(6π²) for D = 3,  n_σ = k_σ²/(4π) for D = 2.  (3)

Setting n_σ = n/2 gives k_F = (3π²n)^(1/3) in three dimensions and k_F = (2πn)^(1/2) in two, with E_F = (1/2)ħ²k_F²/m. In both cases n_σ is proportional to ε_σ^(D/2), so

  ε↑ = E_F (1 + ζ)^(2/D),  ε↓ = E_F (1 − ζ)^(2/D).  (4)

The density of states per spin is the derivative dn_σ/dε_σ = (D/2) n_σ/ε_σ. At ζ = 0 it is

  N_s = D n/(4E_F),  (5)

which equals m k_F/(2π²ħ²) for D = 3 and m/(2πħ²) for D = 2.

The number of states between k and k + dk is proportional to k^(D−1) dk. The mean of k² over a filled sea is then the integral of k^(D+1) divided by the integral of k^(D−1), both from 0 to k_σ, which is k_σ² D/(D + 2). The kinetic energy density is accordingly (D/(D + 2))(n↑ε↑ + n↓ε↓). Inserting (4) gives

  e_kin = n E_F (D/(2(D + 2))) [(1 + ζ)^(1+2/D) + (1 − ζ)^(1+2/D)].  (6)

4. Energy as a function of polarisation

The Zeeman energy density is −μ_B B n ζ. Define the dimensionless coupling and field

  u = U N_s,  b = μ_B B/E_F.

By (5), U n = 4uE_F/D, so the prefactor in (2) is U n²/4 = n E_F u/D. Adding the three contributions and dividing by n E_F gives the energy per electron in units of E_F:

  f(ζ) = (D/(2(D + 2))) [(1 + ζ)^(1+2/D) + (1 − ζ)^(1+2/D)] + (u/D)(1 − ζ²) − bζ.  (7)

Since f(−ζ) − f(ζ) = 2bζ, a negative polarisation cannot have lower energy than its positive counterpart, and it suffices to search 0 ≤ ζ ≤ 1. At B = 0 each minimum with ζ > 0 has a partner of equal energy at −ζ.

The first two derivatives with respect to ζ are

  f′(ζ) = (1/2)[(1 + ζ)^(2/D) − (1 − ζ)^(2/D)] − (2u/D)ζ − b,  (8)

  f″(ζ) = (1/D)[(1 + ζ)^(2/D−1) + (1 − ζ)^(2/D−1)] − 2u/D.  (9)

A minimum with ζ < 1 satisfies f′ = 0. Multiplying (8) by 2E_F and using (4) turns this condition into

  ε↑ − ε↓ = Δ + 2μ_B B,  with Δ = U n ζ.  (10)

To interpret (10), differentiate the total energy density with respect to each spin density. The energy needed to add an electron at its Fermi surface is μ↑ = ε↑ + U n↓ − μ_B B for one spin and μ↓ = ε↓ + U n↑ + μ_B B for the other. Equation (10) states that μ↑ = μ↓. The interaction shifts each band rigidly by U times the density of the opposite spin, and the difference Δ of the two shifts is the exchange splitting.

5. Susceptibility and the Stoner criterion

First we bound the curvature. For D = 2 the square bracket in (9) equals 2. For D = 3 the inequality between the arithmetic and geometric means gives

  (1 + ζ)^(−1/3) + (1 − ζ)^(−1/3) ≥ 2(1 − ζ²)^(−1/6) ≥ 2.

In both dimensions, therefore,

  f″(ζ) ≥ f″(0) = (2/D)(1 − u).  (11)

For u < 1 the function f is strictly convex, so a stationary point is its unique global minimum. At B = 0 this point is ζ = 0, and the gas is paramagnetic. In a weak field the minimum moves to a small ζ, found by expanding (8):

  f′(ζ) = (2/D)(1 − u)ζ − b + O(ζ³).

To first order in the field,

  ζ = D b/(2(1 − u)).  (12)

Inserting this in (1) and using D n/(2E_F) = 2N_s from (5) gives M = 2μ_B² N_s B/(1 − u). Hence

  χ = χ_P/(1 − U N_s),  χ_P = 2μ₀μ_B² N_s.  (13)

Here χ_P is the Pauli susceptibility, the value at U = 0. The ratio S = χ/χ_P = 1/(1 − u) is called the Stoner factor.

The enhancement comes from the exchange splitting in (10). With (12) and U n = 4uE_F/D, that splitting is Δ = 2μ_B B u/(1 − u) = (S − 1) 2μ_B B. It adds to the Zeeman splitting 2μ_B B, so the two bands are separated by S times the Zeeman splitting.

In Fermi-liquid notation the same result follows from the interaction function, the second derivative of the energy with respect to the occupations. By (2) it is zero for parallel spins and U for opposite spins. Its spin-antisymmetric part, defined as half the parallel value minus half the opposite value, is −U/2. Multiplying by the total density of states 2N_s gives the Landau parameter F₀ᵃ = −u, and (13) reads χ = χ_P/(1 + F₀ᵃ).

As u approaches 1 from below, χ diverges. For u > 1 and B = 0 we have f′(0) = 0 and f″(0) < 0, so the unpolarised state is a local maximum. The continuous function f must then take its minimum at a nonzero ζ. The gas is thus unpolarised for U N_s < 1 and spontaneously polarised for

  U N_s > 1.  (14)

This is the Stoner criterion. The size of the polarisation, and the borderline case u = 1, require the full function (7), which we now minimise in each dimension.

6. Three dimensions: continuous onset and saturation

For D = 3, equation (8) can be written

  f′(ζ) = (2/3) ζ [G(ζ) − u] − b,  (15)

  G(ζ) = (3/(4ζ)) [(1 + ζ)^(2/3) − (1 − ζ)^(2/3)].  (16)

The function G is strictly increasing. To prove this, differentiate ζG(ζ) and call the result w:

  w(ζ) = (1/2)[(1 + ζ)^(−1/3) + (1 − ζ)^(−1/3)].

Because ζG vanishes at ζ = 0, G(ζ) is the mean of w over the interval from 0 to ζ. The derivative

  w′(ζ) = (1/6)[(1 − ζ)^(−4/3) − (1 + ζ)^(−4/3)]

is positive for 0 < ζ < 1. The end value w(ζ) therefore exceeds the mean G(ζ), and G′ = (w − G)/ζ is positive. The limits of G are G(0) = w(0) = 1 and

  G(1) = (3/4) 2^(2/3) = (3/2) 2^(−1/3) ≡ u_sat = 1.19.  (17)

At B = 0 and ζ > 0 the sign of f′ is that of G(ζ) − u. Writing ζ₀ for the ground-state polarisation in zero field, there are three cases.

(a) For u ≤ 1, G − u is positive for all ζ > 0. The energy rises with ζ, and ζ₀ = 0.

(b) For 1 < u < u_sat, G − u changes sign once, from negative to positive. The energy falls and then rises, and its global minimum is the unique root of

  u = (3/(4ζ₀)) [(1 + ζ₀)^(2/3) − (1 − ζ₀)^(2/3)].  (18)

(c) For u ≥ u_sat, G − u is negative for all ζ < 1. The energy falls all the way to the end of the interval, and ζ₀ = 1.

A continuous, strictly increasing function has a continuous inverse. The spontaneous magnetisation M = μ_B n ζ₀ therefore rises continuously from zero at u = 1 to μ_B n at u = u_sat.

The saturation condition can also be read from the band energies. In the fully polarised gas, removing an electron from the ↑ Fermi surface releases the energy 2^(2/3) E_F. Putting it at the bottom of the empty ↓ band costs U n. This spin flip fails to lower the energy when U n ≥ 2^(2/3) E_F, and with U n = 4uE_F/3 that is u ≥ u_sat.

For the behaviour near the onset, the binomial series gives

  (1 + ζ)^(2/3) − (1 − ζ)^(2/3) = (4/3)ζ + (8/81)ζ³ + O(ζ⁵),

so that G(ζ) = 1 + (2/27)ζ² + O(ζ⁴). Integrating (15) then yields

  f(ζ) − f(0) = (1 − u)ζ²/3 + ζ⁴/81 − bζ + O(ζ⁶).  (19)

Solving G(ζ₀) = u and inserting the root in (19) at b = 0 gives, to leading order in u − 1 > 0,

  ζ₀ = [27(u − 1)/2]^(1/2),  f(ζ₀) − f(0) = −(9/4)(u − 1)².  (20)

The polarisation starts as a square root. The energy gain starts quadratically, so the ground-state energy has a continuous slope as a function of u at the transition.

In a field, a minimum with 0 < ζ < 1 satisfies the equation of state

  (2/3) ζ [G(ζ) − u] = b.  (21)

Differentiating it gives dζ/db = 3/(2(w − u)), to be compared with 3/2 for the free gas at ζ = 0. In the partly polarised state the susceptibility along the magnetisation is therefore χ = χ_P/(w(ζ₀) − u). Since w = 1 + (2/9)ζ² + O(ζ⁴), equation (20) gives χ = χ_P/(2(u − 1)) to leading order above the threshold. The susceptibility thus diverges on both sides of u = 1.

7. The three-dimensional thresholds as values of k_F a

Define a as the scattering length of the potential in the first Born approximation, for two electrons of opposite spin. In that approximation the scattering amplitude is −m_r/(2πħ²) times the volume integral of the potential, where m_r = m/2 is the reduced mass. The volume integral is U, and the scattering length is minus the amplitude at zero energy. Hence

  a = m U/(4πħ²).  (22)

Combining this with N_s = m k_F/(2π²ħ²) gives

  u = (4πħ²a/m) · m k_F/(2π²ħ²) = (2/π) k_F a.  (23)

The onset u = 1 lies at k_F a = π/2 = 1.57. Saturation lies at

  k_F a = (π/2) u_sat = 3π/2^(7/3) = 1.87.  (24)

At fixed U and m the coupling u grows as n^(1/3), so both thresholds can be crossed by raising the density.

8. Two dimensions: a jump

For D = 2 the exponent in (7) is 2, and the square bracket equals 2(1 + ζ²). The energy is then a quadratic polynomial over the whole range of ζ:

  f(ζ) = (1 + u)/2 + (1 − u)ζ²/2 − bζ.  (25)

At B = 0 the sign of 1 − u decides the minimum. For u < 1 the energy rises with ζ, and ζ₀ = 0. For u > 1 it falls with ζ, and ζ₀ = 1. At u = 1 every polarisation has the same energy. The spontaneous polarisation therefore jumps from 0 to 1 at U N_s = 1.

The ground-state value of f is (1 + u)/2 below the threshold and 1 above it. Its slope with respect to u drops from 1/2 to 0, so the transition is of first order in the coupling. Equation (25) has no barrier between ζ = 0 and ζ = 1, so neither state survives as a local minimum on the other side of the threshold.

The difference from three dimensions lies in the density of states. In two dimensions it does not depend on energy, and (4) gives ε↑ − ε↓ = 2E_F ζ. The exchange splitting Δ = 2uE_F ζ is linear in ζ as well, so for u > 1 it exceeds the difference of kinetic Fermi energies at every ζ > 0. In three dimensions that difference is (4/3)E_F ζG(ζ), which grows faster than linearly and can balance Δ = (4/3)uE_F ζ at a partial polarisation.

In a field and for u < 1, minimising (25) gives ζ = b/(1 − u) until ζ reaches 1 at b = 1 − u, and ζ = 1 in stronger fields. The coupling u = m U/(2πħ²) contains no density, so the two-dimensional criterion is U > 2πħ²/m at every n.

9. Result

Under premises P1 to P4, that is, for a parabolic band at zero temperature with a constant contact repulsion treated in the homogeneous Hartree–Fock approximation:

• For U N_s < 1 the gas is paramagnetic, with χ = χ_P/(1 − U N_s) and χ_P = 2μ₀μ_B² N_s.

• In three dimensions the polarisation starts continuously at U N_s = 1 (k_F a = π/2), follows (18), and saturates at U N_s = (3/2) 2^(−1/3) (k_F a = 3π/2^(7/3)).

• In two dimensions the polarisation jumps from 0 to 1 at U N_s = 1.

10. Numerical illustration: a metal with Stoner factor 10

As a stand-in for palladium, take a three-dimensional model metal with one parabolic band. Assume a Stoner factor S = 10, a carrier density n = 2.5 × 10²² cm⁻³ and a band mass of 5 free-electron masses. All three are assumed parameters, and the numbers below belong to the model, not to real palladium.

Equations (3) and (5) give

  k_F = 9.05 nm⁻¹,
  E_F = 0.624 eV,
  N_s = 30.1 eV⁻¹ nm⁻³.

The Stoner factor fixes the coupling at u = 1 − 1/S = 0.900. The interaction constant is then U₀ = u/N_s = 0.0299 eV nm³. By (22) it corresponds to a = 0.156 nm, and k_F a = 1.41 lies below the onset value π/2. The model metal is paramagnetic, and (13) gives

  χ_P = 4.06 × 10⁻⁵,  χ = 4.06 × 10⁻⁴.

Apply a field B = 10 T, for which b = 9.28 × 10⁻⁴. The linear formula (12) gives ζ = 0.0139, or M = 3230 A/m. The Zeeman splitting is 1.16 meV and the exchange splitting is 10.4 meV, which is S − 1 times as large. Solving the full equation of state (21) gives a polarisation smaller than the linear one by the fraction 1.4 × 10⁻⁴. This agrees with the leading correction (2/27)Sζ² obtained by inserting the expansion of G in (21).

Now set B = 0 and raise U at fixed n and m. Spontaneous polarisation starts at U/U₀ = 1.11 and is complete at U/U₀ = 1.32. Three couplings beyond the onset give the following ground states, the first two from (18) and the third from case (c) of section 6:

  U/U₀ = 1.15:  u = 1.035,  ζ₀ = 0.628,  M = 1.46 × 10⁵ A/m
  U/U₀ = 1.25:  u = 1.125,  ζ₀ = 0.950,  M = 2.20 × 10⁵ A/m
  U/U₀ = 1.35:  u = 1.215,  ζ₀ = 1,  M = 2.32 × 10⁵ A/m

The model metal with Stoner factor 10 thus becomes ferromagnetic once its repulsion is raised by 11 per cent, and fully polarised once it is raised by 32 per cent.